# Electrostatic energy of a tetrahedral MX4 point-ion model: a numerical check

```python
# Result under test: a charge +4 at the centre of a regular tetrahedron with
# charges -1 at its corners, at distance R from the centre, has the energy
#     E(R) = -(16 - 3*sqrt(6)/2) / R      (atomic units, E = 0 at infinity).
# Symbols: R = M-X bond length, d = X-X distance, M = centre, X = ligand.
# Point charges only: no polarization, covalency or short-range repulsion.
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize

CHARGES = np.array([4.0, -1.0, -1.0, -1.0, -1.0])
TETRAHEDRON = np.array([[1, 1, 1], [1, -1, -1],
                        [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3.0)
SQUARE = np.array([[1.0, 0, 0], [0, 1.0, 0], [-1.0, 0, 0], [0, -1.0, 0]])


def place(directions, bond):
    """Positions of M (at the origin) and of the four ligands."""
    return np.vstack([np.zeros(3), bond * directions])


def pair_energy(charges, positions):
    """Coulomb energy as an explicit sum over distinct pairs."""
    return sum(charges[i] * charges[j]
               / np.linalg.norm(positions[i] - positions[j])
               for i, j in combinations(range(len(charges)), 2))


def force_on(k, charges, positions):
    """Coulomb force vector on ion k from all other ions."""
    total = np.zeros(3)
    for j in range(len(charges)):
        if j != k:
            sep = positions[k] - positions[j]
            total += charges[k] * charges[j] * sep / np.linalg.norm(sep)**3
    return total


def ligand_distances(directions):
    return np.array([np.linalg.norm(directions[i] - directions[j])
                     for i, j in combinations(range(4), 2)])


# Derived formulas: energies as coefficients of 1/R, and the ratio d/R
attraction = -16.0
repulsion = 1.5 * np.sqrt(6.0)
coefficient = attraction + repulsion
edge_ratio = np.sqrt(8.0 / 3.0)
ligand_site = -(4.0 - 0.75 * np.sqrt(6.0))
square_coefficient = -(15.0 - 2.0 * np.sqrt(2.0))

# Pair sum from coordinates, at several bond lengths
for bond in (0.7, 1.0, 3.3):
    energy = pair_energy(CHARGES, place(TETRAHEDRON, bond))
    assert abs(energy - coefficient / bond) < 1e-11
assert abs(coefficient + 12.326) < 5e-4
assert np.allclose(ligand_distances(TETRAHEDRON), edge_ratio, atol=1e-12)
assert abs(pair_energy(CHARGES[1:], TETRAHEDRON) - repulsion) < 1e-12
assert abs(pair_energy(CHARGES, place(SQUARE, 1.0))
           - square_coefficient) < 1e-12


# Second road: integrate the radial Coulomb forces from R to infinity
def total_radial_force(bond):
    positions = place(TETRAHEDRON, bond)
    return sum(force_on(k, CHARGES, positions) @ TETRAHEDRON[k - 1]
               for k in range(1, 5))


test_bond = 1.7
work, _ = quad(total_radial_force, test_bond, np.inf)
assert abs(work - coefficient / test_bond) < 1e-7

# The force on a ligand is purely radial and points inward
force = force_on(1, CHARGES, place(TETRAHEDRON, test_bond))
expected_force = coefficient / (4.0 * test_bond**2) * TETRAHEDRON[0]
assert np.allclose(force, expected_force, atol=1e-12)

# Site energy of a ligand = energy change when it is brought in last
full = place(TETRAHEDRON, 1.0)
brought_in = pair_energy(CHARGES, full) - pair_energy(CHARGES[:4], full[:4])
assert abs(brought_in - ligand_site) < 1e-12
half_site_sum = 0.5 * (attraction + 4.0 * ligand_site)
assert abs(half_site_sum - pair_energy(CHARGES, full)) < 1e-12

# Distance identity and lower bound on random ligand directions
rng = np.random.default_rng(7)
for _ in range(500):
    trial = rng.normal(size=(4, 3))
    trial /= np.linalg.norm(trial, axis=1)[:, None]
    dist = ligand_distances(trial)
    resultant = trial.sum(axis=0)
    assert abs(np.sum(dist**2) - (16.0 - resultant @ resultant)) < 1e-11
    s, s0 = dist**2, 8.0 / 3.0
    tangent = s0**-0.5 - 0.5 * s0**-1.5 * (s - s0)
    assert np.all(s**-0.5 >= tangent - 1e-12)
    assert np.sum(1.0 / dist) >= repulsion - 1e-12


# Free minimization over ligand directions at fixed bond length
def energy_of_directions(flat):
    vectors = flat.reshape(4, 3)
    units = vectors / np.linalg.norm(vectors, axis=1)[:, None]
    return pair_energy(CHARGES, place(units, 1.0))


for _ in range(3):
    found = minimize(energy_of_directions, rng.normal(size=12), method="BFGS")
    best = found.x.reshape(4, 3)
    best /= np.linalg.norm(best, axis=1)[:, None]
    cosines = [best[i] @ best[j] for i, j in combinations(range(4), 2)]
    # tolerances reflect the finite-difference gradients of the minimizer
    assert abs(found.fun - coefficient) < 1e-6
    assert np.allclose(cosines, -1.0 / 3.0, atol=1e-3)

# Worked example with a round model bond length
hartree_ev = const.physical_constants["Hartree energy in eV"][0]
bohr_angstrom = const.physical_constants["Bohr radius"][0] * 1e10
coulomb_unit = hartree_ev * bohr_angstrom
R = 2.00
scale = coulomb_unit / R
E_total = coefficient * scale

# The same energy from SI charges and metres
si_joule = (pair_energy(CHARGES * const.e, place(TETRAHEDRON, R * 1e-10))
            / (4.0 * np.pi * const.epsilon_0))
assert abs(si_joule / const.e - E_total) < 1e-6

angle = np.degrees(np.arccos(-1.0 / 3.0))
print("Energy coefficients of 1/R (atomic units) and geometry")
print(f"  M-X attraction            {attraction:.3f}")
print(f"  X-X repulsion             {repulsion:.4f}")
print(f"  total, tetrahedral        {coefficient:.4f}")
print(f"  total, square planar      {square_coefficient:.4f}")
print(f"  site energy of one X      {ligand_site:.4f}")
print(f"  X-X distance / R          {edge_ratio:.4f}")
print(f"  X-M-X angle               {angle:.2f} degrees")
print("Worked example")
print(f"  bond length R             {R:.2f} angstrom")
print(f"  hartree times bohr        {coulomb_unit:.4f} eV angstrom")
print(f"  X-X distance              {edge_ratio * R:.3f} angstrom")
print(f"  M-X attraction            {attraction * scale:.2f} eV")
print(f"  X-X repulsion             {repulsion * scale:.2f} eV")
print(f"  total energy              {E_total:.2f} eV")
print(f"  total energy              {E_total / hartree_ev:.4f} hartree")
print(f"  site energy of M          {attraction * scale:.2f} eV")
print(f"  site energy of one X      {ligand_site * scale:.2f} eV")
print(f"  square-planar energy      {square_coefficient * scale:.2f} eV")
gap = (square_coefficient - coefficient) * scale
print(f"  planar minus tetrahedral  {gap:.2f} eV")
inward = -coefficient * coulomb_unit / (4.0 * R**2)
print(f"  inward force on one X     {inward:.2f} eV/angstrom")
print("OK")
```

Printed output:

```
Energy coefficients of 1/R (atomic units) and geometry
  M-X attraction            -16.000
  X-X repulsion             3.6742
  total, tetrahedral        -12.3258
  total, square planar      -12.1716
  site energy of one X      -2.1629
  X-X distance / R          1.6330
  X-M-X angle               109.47 degrees
Worked example
  bond length R             2.00 angstrom
  hartree times bohr        14.3996 eV angstrom
  X-X distance              3.266 angstrom
  M-X attraction            -115.20 eV
  X-X repulsion             26.45 eV
  total energy              -88.74 eV
  total energy              -3.2613 hartree
  site energy of M          -115.20 eV
  site energy of one X      -15.57 eV
  square-planar energy      -87.63 eV
  planar minus tetrahedral  1.11 eV
  inward force on one X     11.09 eV/angstrom
OK
```
